# Weak-Coupling Binding and Mass of the Ideal Two-Dimensional Fröhlich Polaron: a program that tests the result

```python
"""Weak-coupling polaron in the ideal two-dimensional Frohlich model.

Result under test, to first order in the coupling alpha:
    binding = (pi*alpha/2) * hbar*omega,   m*/m = 1 + pi*alpha/8.
Units inside the model: energy hbar*omega, length l = sqrt(hbar/(2 m omega)),
momentum hbar/l, so that the bare electron energy is p**2.
Squared coupling per mode: 2*pi*alpha/(area*k).  A sum over modes is then
    alpha/(2*pi) * integral dphi dk.
The slow electron (p < 1) has the shift -alpha*K(p), K = elliptic integral.
"""
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigvalsh
from scipy.special import ellipk, j0

pi = np.pi


def radial_grid(count):
    """Nodes and weights for integrals over k from 0 to infinity."""
    x, w = np.polynomial.legendre.leggauss(count)
    t = pi * (x + 1) / 4
    return np.tan(t), w * pi / 4 / np.cos(t)**2


# ---- example parameters: rough typical values for a GaAs-like channel ----
mass_ratio, phonon_mev = 0.067, 36.0
eps_inf, eps_static = 10.9, 12.9
width_nm, sheet_cm2, temperature = 10.0, 5e11, 300.0
gap_ev = 1.42
mass = mass_ratio * sc.m_e
phonon_j = phonon_mev * 1e-3 * sc.e
omega = phonon_j / sc.hbar
length = np.sqrt(sc.hbar / (2 * mass * omega))
coulomb = sc.e**2 / (4 * pi * sc.epsilon_0)
kappa = 1 / eps_inf - 1 / eps_static
alpha = coulomb / sc.hbar * np.sqrt(mass / (2 * phonon_j)) * kappa

# ---- coupling strength: static phonon-mediated force is Coulombic ----
r = 3.0
soft = 0.05  # convergence factor exp(-soft*k); relative error soft^2/(2r^2)
bessel = quad(lambda k: j0(k * r) * np.exp(-soft * k), 0, 300, limit=3000)[0]
mediated = -2 * alpha * bessel * phonon_j
expected = -coulomb * kappa / (r * length)
assert abs(mediated / expected - 1) < 1e-3
for k in (0.4, 2.0):
    bulk_sum = quad(lambda z: 4 * pi / (k*k + z*z) / (2*pi),
                    -np.inf, np.inf)[0]
    assert abs(bulk_sum - 2 * pi / k) < 1e-6


# ---- one-phonon Hamiltonian diagonalized on a polar momentum grid ----
def one_phonon_ground(coupling, p, nr=40, na=16):
    k, w = radial_grid(nr)
    phi = 2 * pi * np.arange(na) / na
    excitation = 1 + k[:, None]**2 - 2 * p * k[:, None] * np.cos(phi)
    strength = np.repeat(coupling * w / na, na)
    h = np.diag(np.concatenate(([0.0], excitation.ravel())))
    h[0, 1:] = h[1:, 0] = np.sqrt(strength)
    return eigvalsh(h, subset_by_index=[0, 0])[0]


def first_order_slope(p):
    """Energy per alpha as alpha -> 0, by extrapolation from two values."""
    a = 1e-3
    return (2 * one_phonon_ground(a, p) / a
            - one_phonon_ground(2 * a, p) / (2 * a))


slope = {p: first_order_slope(p) for p in (0.0, 0.1, 0.2, 0.5)}
for p, value in slope.items():
    assert abs(value + ellipk(p * p)) < 1e-4
curv1 = (slope[0.0] - slope[0.1]) / 0.1**2
curv2 = (slope[0.0] - slope[0.2]) / 0.2**2
mass_slope = (4 * curv1 - curv2) / 3
assert abs(-slope[0.0] - pi / 2) < 1e-4
assert abs(mass_slope - pi / 8) < 2e-3


# ---- fourth-order formula, checked on a small many-phonon model ----
def pair_terms(dk, dq, dkq):
    return 1 / (dk**2 * dkq) + 1 / (dk * dq * dkq)


modes = np.array([[0.9, 0], [-0.9, 0], [0, 1.3], [0, -1.3]])
squares = np.array([0.3, 0.3, 0.2, 0.2])


def many_phonon_ground(scale, p, most=6):
    states = [s for s in product(range(most + 1), repeat=4)
              if sum(s) <= most]
    index = {s: i for i, s in enumerate(states)}
    h = np.zeros((len(states), len(states)))
    for s, i in index.items():
        h[i, i] = sum(s) + np.sum((p - np.array(s) @ modes)**2) - p @ p
        for j in range(4):
            up = s[:j] + (s[j] + 1,) + s[j + 1:]
            if up in index:
                g = np.sqrt(scale * squares[j] * (s[j] + 1))
                h[i, index[up]] = h[index[up], i] = g
    return eigvalsh(h, subset_by_index=[0, 0])[0]


def small_model_orders(p):
    d = 1 + np.sum(modes**2, axis=1) - 2 * modes @ p
    both = d[:, None] + d[None, :] + 2 * modes @ modes.T
    s1, s2 = np.sum(squares / d), np.sum(squares / d**2)
    pairs = pair_terms(d[:, None], d[None, :], both)
    return -s1, -squares @ pairs @ squares + s1 * s2


p_test = np.array([0.2, 0.1])
second, fourth = small_model_orders(p_test)


def fourth_estimate(scale):
    return (many_phonon_ground(scale, p_test) - scale * second) / scale**2


extrapolated = 2 * fourth_estimate(0.01) - fourth_estimate(0.02)
assert abs(extrapolated - fourth) < 1e-4
# Coherent-state upper bound at rest, at a coupling that is not small.
rest = np.zeros(2)
assert many_phonon_ground(2.0, rest) <= 2.0 * small_model_orders(rest)[0]


# ---- alpha^2 coefficients of the continuum model ----
def fourth_order(p, nr, na, directions=8):
    x, w = radial_grid(nr)
    k, q = x[:, None, None, None], x[None, :, None, None]
    theta = (2 * pi * np.arange(na) / na)[None, None, :, None]
    phi = (2 * pi * np.arange(directions) / directions)[None, None, None, :]
    dk = 1 + k**2 - 2 * k * p * np.cos(phi)
    dq = 1 + q**2 - 2 * q * p * np.cos(phi - theta)
    dkq = dk + dq + 2 * k * q * np.cos(theta)
    pairs = pair_terms(dk, dq, dkq).mean(axis=(2, 3))
    s1 = w @ (1 / dk).mean(axis=(1, 2, 3))
    s2 = w @ (1 / dk**2).mean(axis=(1, 2, 3))
    return -w @ pairs @ w + s1 * s2


def fourth_coefficients(nr, na):
    e0, e1, e2 = [fourth_order(p, nr, na) for p in (0.0, 0.1, 0.2)]
    return e0, (4 * (e1 - e0) / 0.01 - (e2 - e0) / 0.04) / 3


coarse = fourth_coefficients(40, 48)
energy2, curvature2 = fourth_coefficients(60, 64)
assert abs(coarse[0] - energy2) < 2e-4
assert abs(coarse[1] - curvature2) < 1e-3
# Same energy coefficient with the angular average done in closed form.
x, w = radial_grid(300)
k, q = x[:, None], x[None, :]
average = 1 / np.sqrt((2 + (k - q)**2) * (2 + (k + q)**2))
closed = (1 / (1 + k**2)**2 + 1 / ((1 + k**2) * (1 + q**2))) * average
closed_energy2 = -w @ closed @ w + pi**2 / 8
assert abs(closed_energy2 - energy2) < 2e-4
assert energy2 < 0
mass2 = (pi / 8)**2 - curvature2


# ---- finite width: hard-wall well, bulk phonons, all subbands ----
def well_coefficients(width, subbands=120, points=500):
    """Binding/alpha and mass increase/alpha; width is in units of l."""
    step = width / (points + 1)
    z = step * np.arange(1, points + 1)
    n = np.arange(1, subbands + 1)
    overlap = (2 / width * np.sin(pi * z / width)[:, None]
               * np.sin(pi * np.outer(z, n) / width))
    gaps = (pi / width)**2 * (n**2 - 1)
    distance = np.abs(z[:, None] - z[None, :])
    binding = increase = 0.0
    for k, w in zip(*radial_grid(60)):
        kernel = np.exp(-k * distance)
        form = step**2 * np.sum(overlap * (kernel @ overlap), axis=0)
        d = 1 + k**2 + gaps
        binding += w * np.sum(form / d)
        increase += w * np.sum(form * 2 * k**2 / d**3)
    return binding, increase


narrow = well_coefficients(0.01)
wide = well_coefficients(20.0)
assert abs(narrow[0] / (pi / 2) - 1) < 0.02
assert abs(narrow[1] / (pi / 8) - 1) < 0.02
# Finite subband number and finite width leave a few per cent here.
assert abs(wide[0] - 1) < 0.04
assert abs(wide[1] * 6 - 1) < 0.05
well = well_coefficients(width_nm * 1e-9 / length)

# ---- thermal absorption at the band bottom ----
eta = 1e-3  # small imaginary part; results differ from the limit by O(eta)


def resolvent(k):
    return 1 / (k * k - 1 - 1j * eta)


parts = []
for part in (np.real, np.imag):
    near = quad(lambda k: part(resolvent(k)), 0, 4, points=[1], limit=1000)
    far = quad(lambda k: part(resolvent(k)), 4, np.inf)
    parts.append(near[0] + far[0])
assert abs(parts[0]) < 3e-3
assert abs(parts[1] - pi / 2) < 3e-3
occupation = 1 / np.expm1(phonon_j / (sc.k * temperature))
rate = pi * alpha * occupation * omega
mobility = sc.e / (mass * rate) * 1e4

# ---- carriers in the channel: static zero-temperature estimates ----
fermi_j = pi * sc.hbar**2 * sheet_cm2 * 1e4 / mass
screen = 2 * mass * coulomb / (eps_inf * sc.hbar**2) * length
screened = quad(lambda k: (k / (k + screen))**2 / (1 + k*k),
                0, np.inf)[0] / (pi / 2)
k_fermi = np.sqrt(fermi_j / phonon_j)
unblocked = quad(lambda k: 1 / (1 + k*k), k_fermi, np.inf)[0] / (pi / 2)
confinement_mev = phonon_mev * (pi * length / (width_nm * 1e-9))**2
nonparabolic = 2 * confinement_mev * 1e-3 / gap_ev

binding_mev = pi * alpha / 2 * phonon_mev
mass_increase = pi * alpha / 8

print("MODEL COEFFICIENTS")
print(f"binding/alpha, diagonalized: {-slope[0.0]:.5f} hbar*omega")
print(f"pi/2: {pi/2:.5f}")
print(f"mass increase/alpha, diagonalized: {mass_slope:.4f}")
print(f"pi/8: {pi/8:.4f}")
print(f"-shift/alpha at p=0.5, diagonalized: {-slope[0.5]:.5f}")
print(f"K at modulus 0.5: {ellipk(0.25):.5f}")
print(f"alpha^2 coefficient of energy: {energy2:.4f} hbar*omega")
print(f"alpha^2 coefficient of m*/m: {mass2:.3f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"band mass: {mass_ratio} electron masses")
print(f"phonon energy: {phonon_mev:.1f} meV")
print(f"eps_inf, eps_static: {eps_inf}, {eps_static}")
print(f"well width: {width_nm:.1f} nm")
print(f"sheet density: {sheet_cm2:.1e} cm^-2")
print(f"temperature: {temperature:.0f} K; gap: {gap_ev} eV")
print("IDEAL RESULT")
print(f"alpha: {alpha:.4f}")
print(f"polaron length l: {length*1e9:.2f} nm")
print(f"binding: {binding_mev:.2f} meV")
print(f"binding: {binding_mev*1e-3*sc.e/sc.value('Hartree energy'):.3e}"
      " hartree")
print(f"mass increase: {100*mass_increase:.2f} %")
print(f"polaron mass: {mass_ratio*(1+mass_increase):.4f} electron masses")
print("NEGLECTED EFFECTS")
print(f"alpha^2 part of binding: {-energy2*alpha**2*phonon_mev:.4f} meV")
print(f"alpha^2 part of mass increase: {100*mass2*alpha**2:.3f} %")
print(f"well width / l: {width_nm*1e-9/length:.2f}")
print(f"finite-well binding/alpha: {well[0]:.2f} hbar*omega")
print(f"finite-well binding: {well[0]*alpha*phonon_mev:.2f} meV")
print(f"finite-well mass increase/alpha: {well[1]:.3f}")
print(f"finite-well mass increase: {100*well[1]*alpha:.2f} %")
print(f"wide-well test, width 20 l: {wide[0]:.3f}, {wide[1]:.4f}")
print(f"Fermi energy: {fermi_j/sc.e*1e3:.1f} meV")
print(f"screening wavevector times l: {screen:.2f}")
print(f"binding fraction left, Thomas-Fermi screening: {screened:.2f}")
print(f"emission part of band-bottom shift left, Pauli blocking: {unblocked:.2f}")
print(f"thermal energy: {sc.k*temperature/sc.e*1e3:.1f} meV")
print(f"phonon occupation: {occupation:.3f}")
print(f"thermal ideal shift: {(1+occupation)*binding_mev:.2f} meV")
print(f"ideal one-electron absorption rate: {rate:.2e} s^-1")
print(f"lifetime broadening hbar*rate: {sc.hbar*rate/sc.e*1e3:.2f} meV")
print(f"mobility scale e/(m*rate): {mobility:.0f} cm^2/Vs")
print(f"hard-wall confinement energy: {confinement_mev:.1f} meV")
print(f"nonparabolic mass change 2E/gap: {100*nonparabolic:.1f} %")
print(f"field for one phonon energy over l: "
      f"{phonon_j/(sc.e*length)*1e-8:.3f} MV/cm")
print("finished without a failed check")
```

Running it gives:

```
MODEL COEFFICIENTS
binding/alpha, diagonalized: 1.57079 hbar*omega
pi/2: 1.57080
mass increase/alpha, diagonalized: 0.3926
pi/8: 0.3927
-shift/alpha at p=0.5, diagonalized: 1.68574
K at modulus 0.5: 1.68575
alpha^2 coefficient of energy: -0.0640 hbar*omega
alpha^2 coefficient of m*/m: 0.127
EXAMPLE INPUTS (rough typical values)
band mass: 0.067 electron masses
phonon energy: 36.0 meV
eps_inf, eps_static: 10.9, 12.9
well width: 10.0 nm
sheet density: 5.0e+11 cm^-2
temperature: 300 K; gap: 1.42 eV
IDEAL RESULT
alpha: 0.0716
polaron length l: 3.97 nm
binding: 4.05 meV
binding: 1.487e-04 hartree
mass increase: 2.81 %
polaron mass: 0.0689 electron masses
NEGLECTED EFFECTS
alpha^2 part of binding: 0.0118 meV
alpha^2 part of mass increase: 0.065 %
well width / l: 2.52
finite-well binding/alpha: 1.11 hbar*omega
finite-well binding: 2.86 meV
finite-well mass increase/alpha: 0.248
finite-well mass increase: 1.78 %
wide-well test, width 20 l: 0.993, 0.1699
Fermi energy: 17.9 meV
screening wavevector times l: 0.92
binding fraction left, Thomas-Fermi screening: 0.33
emission part of band-bottom shift left, Pauli blocking: 0.61
thermal energy: 25.9 meV
phonon occupation: 0.331
thermal ideal shift: 5.39 meV
ideal one-electron absorption rate: 4.07e+12 s^-1
lifetime broadening hbar*rate: 2.68 meV
mobility scale e/(m*rate): 6457 cm^2/Vs
hard-wall confinement energy: 56.1 meV
nonparabolic mass change 2E/gap: 7.9 %
field for one phonon energy over l: 0.091 MV/cm
finished without a failed check
```
